# Why the Wiener Bounds Need Permittivities of One Sign

**Q:** I treat a stack of two dielectrics, equally thick, as capacitors in series. With relative permittivities 2.5 and 10 the result lies between the harmonic and arithmetic means, as the Wiener bounds demand. If I replace 10 by a value near $-2.5$, the result becomes enormous while the arithmetic mean is nearly zero. Which part of the bounds has failed?

**A:** To find it we need the proof. Take a periodic composite with real relative permittivity $\varepsilon(\mathbf r)$, in the quasi-static limit, where the electric field is curl-free. Angle brackets denote the average over a unit cell. I measure fields in units of the mean field, which points along $z$, so that

$$\mathbf E=\hat{\mathbf z}-\nabla u,\qquad \langle\mathbf E\rangle=\hat{\mathbf z},$$

with $u$ periodic. Consider the functional

$$W[\mathbf E]=\langle\varepsilon|\mathbf E|^2\rangle .$$

Changing $u$ by a small periodic $v$ changes $W$ to first order by

$$\delta W=-2\langle\varepsilon\mathbf E\cdot\nabla v\rangle=2\langle v\,\nabla\!\cdot(\varepsilon\mathbf E)\rangle ,$$

where the boundary terms of the integration by parts cancel by periodicity. This vanishes for every $v$ if $\mathbf D=\varepsilon\mathbf E$ has no divergence, which is the field equation. The stationary value is

$$\langle\mathbf D\cdot\mathbf E\rangle=\langle D_z\rangle-\langle\mathbf D\cdot\nabla u\rangle=\langle D_z\rangle=\varepsilon^* ,$$

because the term with $\nabla u$ vanishes by the same integration by parts. The mean displacement at unit mean field is the definition of the effective permittivity $\varepsilon^*$. Up to here the sign of $\varepsilon$ has not mattered, provided that the field equation has a solution.

**Q:** Where does it enter?

**A:** In both bounds. Add to the stationary field $\mathbf E_s$ any admissible change $\mathbf g=-\nabla v$. The cross term $2\langle\varepsilon\mathbf E_s\cdot\mathbf g\rangle$ is zero by stationarity, so

$$W[\mathbf E_s+\mathbf g]=\varepsilon^*+\langle\varepsilon|\mathbf g|^2\rangle. \tag{1}$$

If $\varepsilon>0$ everywhere, the last term cannot be negative and $\varepsilon^*$ is the minimum of $W$. The uniform field $\mathbf E=\hat{\mathbf z}$ is an allowed trial field and gives $W=\langle\varepsilon\rangle$. Hence $\varepsilon^*\le\langle\varepsilon\rangle$.

For the lower bound, the average of a magnitude is at least the magnitude of the average, so $\langle|\mathbf E|\rangle\ge1$. The Cauchy-Schwarz inequality then gives

$$1\le\Big\langle\sqrt{\varepsilon}\,|\mathbf E|\,\frac1{\sqrt{\varepsilon}}\Big\rangle^2\le\langle\varepsilon|\mathbf E|^2\rangle\,\langle1/\varepsilon\rangle .$$

At the stationary field this reads $\varepsilon^*\ge1/\langle1/\varepsilon\rangle$. It needs a real square root of $\varepsilon$.

If both permittivities are negative, apply the result to $-\varepsilon$, whose effective value is $-\varepsilon^*$. Both inequalities reverse, and $\varepsilon^*$ still lies between the two means. The proof therefore needs phases of one sign, and positive phases give the usual order.

**Q:** What happens to $W$ when one layer is negative?

**A:** It has neither a minimum nor a maximum. Let the layers have fractions $f_1,f_2$ and permittivities $\varepsilon_1>0$, $\varepsilon_2<0$. In equation (1) choose a field change along $z$ that equals $A\cos(\dots)$ inside layer 2, with a whole number of periods, and vanishes in layer 1. It depends on $z$ alone and has zero mean, so it is the gradient of a periodic potential. The average of $\cos^2$ is $1/2$, which gives

$$W=\varepsilon^*+\tfrac12 f_2\varepsilon_2A^2 .$$

This falls without limit as $A$ grows. The same ripple in layer 1 makes $W$ rise without limit.

For $\varepsilon_1=2.5$, $\varepsilon_2=-2$ and equal layers, the stationary value is $-20$. A ripple with $A=10$ in layer 2 adds $-50$ and gives $-70$; with $A=100$ the result is $-5020$. In layer 1 the ripple with $A=10$ adds $62.5$ and gives $42.5$. The solution of the field equation is now a saddle point, and a trial field bounds nothing.

**Q:** So the missing minimum makes the permittivity diverge?

**A:** Not by itself. The minimum is lost as soon as $\varepsilon_2$ becomes negative, but $\varepsilon^*$ may still be modest there. To see this, solve the stack. With fields that depend on $z$ alone, $\nabla\cdot\mathbf D=0$ makes $D$ constant. The layer fields are $D/\varepsilon_1$ and $D/\varepsilon_2$, and their mean must be one:

$$D\left(\frac{f_1}{\varepsilon_1}+\frac{f_2}{\varepsilon_2}\right)=1,\qquad
\varepsilon^*=D=\frac{\varepsilon_1\varepsilon_2}{f_2\varepsilon_1+f_1\varepsilon_2}. \tag{2}$$

For equal layers write $\varepsilon_2=-\varepsilon_1+h$, where $h$ is the mismatch. Then

$$\varepsilon^*=\frac{2\varepsilon_1(h-\varepsilon_1)}{h}=2\varepsilon_1-\frac{2\varepsilon_1^2}{h},\qquad \langle\varepsilon\rangle=\frac h2. \tag{3}$$

With $\varepsilon_1=2.5$ this gives:

| $\varepsilon_2$ | $\langle\varepsilon\rangle$ | $\varepsilon^*$ | field in layer 1 |
|---:|---:|---:|---:|
| $-1.00$ | $0.750$ | $-3.33$ | $-1.33$ |
| $-2.40$ | $0.050$ | $-120$ | $-48$ |
| $-2.49$ | $0.005$ | $-1245$ | $-498$ |
| $-2.51$ | $-0.005$ | $1255$ | $502$ |
| $-2.60$ | $-0.050$ | $130$ | $52$ |

At $\varepsilon_2=-1$ the minimum is already gone, yet $\varepsilon^*$ is only $-3.33$. The divergence needs a further condition, $h\to0$.

**Q:** Can that condition be seen in the functional?

**A:** Yes, as one particular curvature. Let each layer keep a uniform field, and shift field from one layer to the other:

$$E_1=1+f_2t,\qquad E_2=1-f_1t .$$

The mean $f_1E_1+f_2E_2$ stays equal to one. Inserting these fields in $W=f_1\varepsilon_1E_1^2+f_2\varepsilon_2E_2^2$ and collecting powers of $t$ gives

$$W(t)=\langle\varepsilon\rangle+2f_1f_2(\varepsilon_1-\varepsilon_2)\,t+f_1f_2(f_2\varepsilon_1+f_1\varepsilon_2)\,t^2 .$$

The quadratic coefficient comes from $f_1f_2^2\varepsilon_1+f_2f_1^2\varepsilon_2$. A parabola $a+bt+ct^2$ has the stationary value $a-b^2/(4c)$, hence

$$\varepsilon^*=\langle\varepsilon\rangle-\frac{f_1f_2(\varepsilon_1-\varepsilon_2)^2}{f_2\varepsilon_1+f_1\varepsilon_2}. \tag{4}$$

This agrees with equation (2): over the common denominator the numerator is

$$(f_1\varepsilon_1+f_2\varepsilon_2)(f_2\varepsilon_1+f_1\varepsilon_2)-f_1f_2(\varepsilon_1-\varepsilon_2)^2=(f_1+f_2)^2\varepsilon_1\varepsilon_2=\varepsilon_1\varepsilon_2 .$$

For positive phases, $f_2\varepsilon_1+f_1\varepsilon_2$ is at least the smaller permittivity. The parabola then opens upwards with a curvature that cannot vanish, and $\varepsilon^*$ lies below the mean. For equal layers $c=h/8$, and there are three cases.

- For $0<h<\varepsilon_1$, $\varepsilon_2$ is negative but weaker than $\varepsilon_1$. This parabola still has a minimum, although the full functional does not. The value lies below $\langle\varepsilon\rangle$ and tends to $-\infty$ as $h\to0$.
- For $h<0$ the parabola has a maximum. The value lies above $\langle\varepsilon\rangle$, and the upper bound is violated.
- For $h=0$ the parabola has become a straight line with slope $\varepsilon_1$. It has no stationary point. Equation (2) says the same: $D\cdot0=1$ has no solution.

The loss of the minimum thus removes the protection, and the vanishing curvature produces the divergence. The harmonic mean equals $\varepsilon^*$ for this stack throughout. For $h<0$ it exceeds the arithmetic mean, so no number could satisfy both inequalities.

**Q:** Could a field that varies along the layers give another answer?

**A:** Not for equal layers with $h\ne0$. Among fields with the period of one bilayer, the difference of two solutions is a periodic potential $v$ that obeys Laplace's equation in each layer. Its values on the two faces of a layer determine the outward normal derivatives there; call this linear map $L$. By periodicity both layers lie between the same pair of interface potentials. They are equally thick, so by reflection they have the same $L$. Continuity of normal $\mathbf D$, with opposite outward normals, requires

$$(\varepsilon_1+\varepsilon_2)\,Lv=0 .$$

For $h\neq0$ this means $Lv=0$. In each layer $\int|\nabla v|^2\,dV=\oint v\,\partial_nv\,dS=0$, so $v$ is constant and the two solutions have the same field. The argument needs the period of one bilayer. With a period of two bilayers and $\varepsilon_2<0$, source-free potentials $v(z)\cos kx$, with $x$ along the layers, exist at particular $k$; for $\varepsilon_1=2.5$, $\varepsilon_2=-2$ this happens at $k\approx2.9$ divided by the layer thickness. The field is then not unique, but such terms average to zero along the layers and leave $\varepsilon^*$ unchanged.

**Q:** Does a functional without a lower limit mean that the stack can release unlimited energy?

**A:** No, because a negative permittivity at a finite frequency comes with dispersion, and $W$ is then not the stored energy. Let a lossless medium carry the field $\mathrm{Re}[a(t)e^{-i\omega t}]$ with slowly varying $a$. To first order in $\dot a$, the amplitude of the displacement is $\varepsilon_0(\varepsilon a+i\varepsilon'\dot a)$, where $\varepsilon'=d\varepsilon/d\omega$. Its time derivative has the amplitude

$$\varepsilon_0\left[-i\omega\varepsilon a+(\varepsilon+\omega\varepsilon')\dot a\right].$$

The mean power density is half the real part of $a^*$ times this expression. The first term drops out, and the rest is the time derivative of

$$\frac{\varepsilon_0}{4}\,\frac{d(\omega\varepsilon)}{d\omega}\,|a|^2 .$$

This factor can be positive where $\varepsilon$ is negative.

**Q:** Is there a realistic stack in which I would meet this?

**A:** A phonon mode of a polar crystal has a transverse (TO) and a longitudinal (LO) frequency. If the damping is small compared with their separation, the real part of the permittivity is negative over nearly all of the range between them. Take 10 nm layers of Ga$_2$O$_3$, with the field along the crystal's $b$ axis, alternating with 10 nm of a model low-k dielectric of constant permittivity 2.5. For the oxide I use

$$\varepsilon_2(\omega)=3.6\prod_j\frac{\omega_{\mathrm{LO},j}^2-\omega^2-i\gamma\omega}{\omega_{\mathrm{TO},j}^2-\omega^2-i\gamma\omega},$$

with TO/LO wavenumbers 660/780, 450/560 and 300/345 cm$^{-1}$ and $\gamma=10$ cm$^{-1}$. These are rough values.

At zero frequency $\varepsilon_2=10.3$. Equation (2) gives $\varepsilon^*=2(2.5)(10.3)/12.8=4.0$, below the mean of 6.4, as it must be for positive phases.

In each of the three TO–LO bands $\mathrm{Re}\,\varepsilon_2$ passes $-2.5$ twice. The crossing just above the TO frequency has so much loss ($\mathrm{Im}\,\varepsilon_2$ of 45 or more) that $\varepsilon^*$ stays near 5; the match is the other crossing. In the highest band, a numerical root search for it puts $\mathrm{Re}\,\varepsilon_2=-2.5$ at 718 cm$^{-1}$, a vacuum wavelength of 13.9 µm. There $\varepsilon_2=-2.5+0.385i$, and without damping the energy factor $d(\omega\varepsilon_2)/d\omega$ is about $+53$. Replacing $h$ by $ig$ in equation (3), with $g=0.385$, gives

$$\varepsilon^*=2\varepsilon_1+\frac{2i\varepsilon_1^2}{g}=5.0+\frac{12.5}{0.385}\,i\approx5+32\,i .$$

Loss has made the divergence finite. Complex numbers have no order, so compare magnitudes: $|\varepsilon^*|=33$, against 0.19 for the arithmetic mean. The field in each layer is about 13 times the mean field. The large imaginary part is absorption in the oxide. Since $D$ is constant and $\langle E\rangle=1$, $\varepsilon^*=\langle\bar E D\rangle=\langle\varepsilon|E|^2\rangle$, where the bar denotes the complex conjugate. The imaginary part is $\tfrac12(0.385)(12.98)^2\approx32$, with 12.98 the relative field in the oxide.

In this band the real part is largest slightly below the match. A scan in steps of 0.01 cm$^{-1}$ finds 18.8 at 713 cm$^{-1}$, where the real part of the mean is $-0.19$.

**Q:** How far should I trust these numbers for a real film?

**A:** They show the mechanism and do not predict a spectrum. A real low-k film has infrared vibrations of its own, which the constant 2.5 leaves out. The model also assumes single-crystal oxide layers with the $b$ axis exactly along the field, whereas an amorphous low-k film offers the oxide no crystal lattice to align with. Each entry below is $|\Delta\varepsilon^*|/|\varepsilon^*|$, where $\Delta\varepsilon^*$ is the complex change at the fixed match wavenumber when one input is altered. It includes changes of phase: the thickness error, for example, lowers the magnitude $|\varepsilon^*|$ itself by only a few per cent.

| Altered input | Change |
|---|---:|
| Oxide damping doubled | 50 % |
| Oxide layer 0.5 nm too thick | 31 % |
| $10^{17}$ cm$^{-3}$ free electrons, mass $0.28\,m_e$ (lossless bulk Drude term, confinement in the layer ignored) | 16 % |
| Low-k loss of 0.05 | 12 % |
| Weak extra phonon mode, 155/156 cm$^{-1}$ | 0.4 % |

The sensitivity follows from equation (2). At the match $\langle1/\varepsilon\rangle$ is a small remainder of two terms that nearly cancel, with magnitude $1/33=0.03$, so a shift of 0.01 in it is already large.

For a wave that travels along the layers, the quasi-static assumption does little harm in 10 nm layers. Solving the full wave equation numerically changes $\varepsilon^*$ by 0.006 % for 10 nm layers and by 0.6 % for 100 nm layers. That calculation treats the oxide as isotropic. Making its in-plane permittivity five times larger raises the 10 nm figure to 0.15 % and the 100 nm figure to about 20 %; the isotropic figures are small because the corrections from the two layers nearly cancel at the match. For the 10 nm stack, the tabulated errors in damping and thickness change the complex $\varepsilon^*$ at the match far more than retardation does for such a wave.
